# A failing check and its repair

Subject: Why identical pulses give shrinking conductance updates in ferroelectric memory devices.

```python
"""
Result under test: identical pulses on independent, memoryless ferroelectric
grains give shrinking updates. The fractional shrinkage from one pulse to the
next is h + Var(p)/h, where p is a grain's switching probability per pulse and
h and Var(p) are its mean and variance among grains still unswitched.
At equal end points, a spread in p enlarges the first and reduces the last
update compared with identical grains.

Symbols: activation = grain activation field (MV/cm), field = pulse field
(MV/cm), tau = tau0*exp((activation/field)**2) = mean switching time,
alive = unswitched weight of each grain class, update = fraction switched by
one pulse. Capacitances are per area, in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# Round model parameters in the regime of hafnium-zirconium oxide films
tau0 = 1e-10            # s
pulse = 1e-7            # s
n_pulses = 32
field0 = 1.6            # MV/cm
act_mean, act_sd = 5.0, 0.6   # MV/cm
thickness = 10e-9       # m
eps_fe = 30.0
p_rem = 0.15            # C/m^2
side = 200e-9           # m
grain_side = 10e-9      # m
area_ratio = 100.0      # transistor gate area / ferroelectric area
oxide = 1.5e-9          # m, SiO2
eps_ox = 3.9
mobility = 200e-4       # m^2/(V s)
v_threshold = -0.3      # V, normally-on transistor, width = length
temperature = 300.0     # K


def switch_prob(activation, field, barrier_scale=1.0):
    exponent = barrier_scale * (activation / field) ** 2
    return -np.expm1(-pulse / tau0 * np.exp(-exponent))


def pulse_train(p, weight, count):
    """Follow the survivors pulse by pulse."""
    alive = weight.copy()
    updates, hazards, pools = [], [], []
    for _ in range(count):
        pools.append(alive.sum())
        switched = alive * p
        updates.append(switched.sum())
        hazards.append(updates[-1] / pools[-1])
        alive = alive - switched
    return np.array(updates), np.array(hazards), np.array(pools), alive


# --- Identities and inequalities on random populations -------------------
for _ in range(200):
    size = rng.integers(2, 8)
    p = rng.uniform(0.01, 0.9, size)
    weight = rng.dirichlet(np.ones(size))
    count = int(rng.integers(3, 15))
    upd, haz, pool, left = pulse_train(p, weight, count)
    for n in range(count - 1):
        w_now = weight * (1 - p) ** n
        w_now = w_now / w_now.sum()
        mean = w_now @ p
        var = w_now @ (p - mean) ** 2
        assert abs(upd[n + 1] / upd[n] - (1 - mean - var / mean)) < 1e-9
        assert abs(haz[n + 1] - (mean - var / (1 - mean))) < 1e-9
    end = left.sum()
    assert upd[0] >= 1 - end ** (1 / count) - 1e-12
    assert upd[-1] <= end ** ((count - 1) / count) - end + 1e-12

# --- Example population by quadrature -------------------------------------
act = np.linspace(act_mean - 7 * act_sd, act_mean + 7 * act_sd, 4001)
weight = np.exp(-0.5 * ((act - act_mean) / act_sd) ** 2)
weight /= weight.sum()
prob = switch_prob(act, field0)
upd, haz, pool, alive = pulse_train(prob, weight, n_pulses)
remaining = alive.sum()
assert np.all(np.diff(upd) < 0) and np.all(np.diff(haz) < 0)
var1 = weight @ (prob - haz[0]) ** 2
assert var1 / haz[0] > haz[0]          # selection leads at the first pulse
to_threshold = 1 / np.sqrt(np.log(pulse / (tau0 * np.log(2))))
half_field = brentq(lambda f: switch_prob(act_mean, f) - 0.5, 0.5, 5.0)
assert abs(half_field - act_mean * to_threshold) < 1e-8
act_left = alive @ act / remaining

# --- Sampled array: every grain is drawn and pulsed individually ----------
devices = 1000
grains = int(round((side / grain_side) ** 2))
sample = rng.normal(act_mean, act_sd, (devices, grains))
sample_p = switch_prob(sample, field0)
up = np.zeros(sample.shape, dtype=bool)
counts = []
for _ in range(n_pulses):
    hit = (~up) & (rng.random(sample.shape) < sample_p)
    up |= hit
    counts.append(hit.sum(axis=1))
counts = np.array(counts)
sampled = counts.mean(axis=1) / grains
std_error = np.sqrt(upd * (1 - upd) / (devices * grains))
assert np.all(np.abs(sampled - upd) < 5 * std_error)
noise = np.sqrt(grains * upd * (1 - upd))
for n in (0, n_pulses - 1):
    assert abs(counts[n].std() / noise[n] - 1) < 0.12  # 1000 devices
survivors = sample[~up]
assert abs(survivors.mean() - act_left) < 5 * act_sd / np.sqrt(survivors.size)

# A stronger pulse restores the first update
restore = brentq(lambda f: alive @ switch_prob(act, f) - upd[0], field0, 4.0)
hits = rng.random(survivors.size) < switch_prob(survivors, restore)
assert abs(hits.sum() / sample.size - upd[0]) < 6 * std_error[0]

# --- Identical grains with the same final switched fraction ---------------
p_same = 1 - remaining ** (1 / n_pulses)
same_upd = pulse_train(np.array([p_same]), np.array([1.0]), n_pulses)[0]
assert upd[0] > same_upd[0] and upd[-1] < same_upd[-1]
act_same = brentq(lambda a: switch_prob(a, field0) - p_same, 1.0, 9.0)

# --- Broad-distribution law ------------------------------------------------
sigma = 12.0
y = np.arange(-8 * sigma, 8 * sigma, 0.02)
dens = np.exp(-0.5 * (y / sigma) ** 2) / (sigma * np.sqrt(2 * np.pi))


def unswitched(log_time):
    return np.sum(dens * np.exp(-np.exp(log_time - y))) * 0.02


step = 0.01
slope = (unswitched(-np.euler_gamma + step)
         - unswitched(-np.euler_gamma - step)) / (2 * step)
error = 1 + slope * sigma * np.sqrt(2 * np.pi)
# The next order in 1/sigma^2 contributes about 1.5 percent here
assert abs(error * sigma ** 2 / (np.pi ** 2 / 12) - 1) < 0.03


def broad_law(n):
    u = np.log((n - 0.5) * pulse / tau0) + np.euler_gamma
    a = field0 * np.sqrt(u)
    g = np.exp(-0.5 * ((a - act_mean) / act_sd) ** 2)
    g /= act_sd * np.sqrt(2 * np.pi)
    return g * field0 / (2 * np.sqrt(u)) / (n - 0.5)


# Finite width of the distribution limits the law to roughly 15 percent
assert abs(broad_law(8) / upd[7] - 1) < 0.25

# --- Floating-gate circuit ---------------------------------------------------
c_fe = eps_fe * epsilon_0 / thickness
c_ox = eps_ox * epsilon_0 / oxide


def node_voltages(v_top, polarization):
    """Voltages on ferroelectric and floating gate; neutral floating gate."""
    matrix = np.array([[1.0, 1.0], [c_fe, -area_ratio * c_ox]])
    return np.linalg.solve(matrix, np.array([v_top, -polarization]))


v_top = brentq(lambda v: node_voltages(v, -p_rem)[0]
               - field0 * 1e8 * thickness, 0.0, 5.0)
v_fe_end = node_voltages(v_top, p_rem)[0]
feedback = field0 - v_fe_end / thickness / 1e8
swing = 2 * p_rem / (c_fe + area_ratio * c_ox)
assert abs(feedback * 1e8 * thickness - swing) < 1e-10
gate_low = node_voltages(0.0, -p_rem)[1]
gate_high = node_voltages(0.0, p_rem)[1]
assert abs(gate_high - gate_low - swing) < 1e-10
gain = mobility * c_ox
g_start = gain * (gate_low - v_threshold) * 1e6
g_range = gain * swing * 1e6
g_end = g_start + g_range * (1 - remaining)


def train_with_feedback(activation, weights, strength, substeps):
    left = weights.copy()
    values = [left.sum()]
    for _ in range(n_pulses):
        for _ in range(substeps):
            f = field0 - strength * (1 - left.sum())
            rate = np.exp(-(activation / f) ** 2) / tau0
            left = left * np.exp(-rate * pulse / substeps)
        values.append(left.sum())
    return -np.diff(values)


assert np.allclose(train_with_feedback(act, weight, 0.0, 5), upd, atol=1e-10)
fb = train_with_feedback(act, weight, feedback, 40)
fb_fine = train_with_feedback(act, weight, feedback, 80)
assert np.max(np.abs(fb / fb_fine - 1)) < 0.01
fb_same = train_with_feedback(np.array([act_same]), np.array([1.0]),
                              feedback, 40)
# For these identical grains (p = 0.033) at this area ratio, feedback leaves
# last/first well above the value for the spread. This does not exclude
# feedback in general: identical grains with p near 0.18 come close to it.
assert fb_same[-1] / fb_same[0] > 2 * upd[-1] / upd[0]

# --- Grains that need two successive events, same mean switching time ------
def two_event_updates(x, weights):
    s = [np.sum(weights * (1 + 2 * x * n) * np.exp(-2 * x * n))
         for n in range(3)]
    return -np.diff(s)


two_same = two_event_updates(np.array([-np.log1p(-p_same)]), np.array([1.0]))
two_broad = two_event_updates(-np.log1p(-prob), weight)
x_sample = pulse / tau0 * np.exp(-(sample / field0) ** 2)
wait = (rng.exponential(size=sample.shape)
        + rng.exponential(size=sample.shape)) / (2 * x_sample)
for n in range(2):
    seen = np.mean((wait > n) & (wait <= n + 1))
    assert abs(seen - two_broad[n]) < 5 * np.sqrt(two_broad[n] / wait.size)
assert two_same[1] > two_same[0]

# --- Further neglected effects -----------------------------------------------
hot = 358.0
hot_p = switch_prob(act, field0, temperature / hot)
hot_upd = pulse_train(hot_p, weight, n_pulses)[0]
v_thermal = k_B * temperature / q_e
read_slope = 1 / (1 + np.exp(-(gate_low - v_threshold) / (2 * v_thermal)))
leak_density = 1e-4     # A/cm^2, rough
leak_share = leak_density * 1e4 * pulse * n_pulses / (2 * p_rem)
breakdown = 4.0         # MV/cm, rough
heat_capacity = 2.7e6   # J/(m^3 K), rough
heating = upd[0] * 2 * p_rem * field0 * 1e8 / heat_capacity
rest_field = gate_high / thickness / 1e8
rest_exponent = ((act_mean - 3 * act_sd) / rest_field) ** 2

# --- Output ------------------------------------------------------------------
print(f"tau0 {tau0*1e9:.1f} ns; pulse {pulse*1e9:.0f} ns; pulses {n_pulses}")
print(f"pulse field {field0:.2f} MV/cm; top voltage {v_top:.3f} V")
print(f"activation field mean {act_mean:.2f}, sd {act_sd:.2f} MV/cm")
print(f"film {thickness*1e9:.0f} nm, permittivity {eps_fe:.0f}, "
      f"2Pr {2*p_rem*100:.0f} uC/cm2")
print(f"capacitor side {side*1e9:.0f} nm, grain side {grain_side*1e9:.0f} nm,"
      f" grains {grains}")
print(f"area ratio {area_ratio:.0f}; SiO2 {oxide*1e9:.1f} nm, "
      f"permittivity {eps_ox:.1f}")
print(f"mobility {mobility*1e4:.0f} cm2/Vs; transistor threshold "
      f"{v_threshold:.2f} V")
print(f"capacitance: film {c_fe*100:.3f}, oxide {c_ox*100:.3f} uF/cm2")
print(f"median grain: tau {tau0*np.exp((act_mean/field0)**2)*1e6:.3f} us, "
      f"p {switch_prob(act_mean, field0):.4f}")
print("pulse n: update, pool before, mean p of survivors, conductance step")
for n in (1, 2, 4, 8, 16, 32):
    print(f"  n={n}: {upd[n-1]:.5f}, {pool[n-1]:.4f}, {haz[n-1]:.5f}, "
          f"{g_range*upd[n-1]:.4f} uS")
print(f"sampled array updates, n=1 and 32: {sampled[0]:.5f}, "
      f"{sampled[-1]:.5f}")
print(f"first pulse: Var(p) {var1:.5f}, depletion term {haz[0]:.4f}, "
      f"selection term {var1/haz[0]:.4f}")
print(f"update ratio 2nd/1st {upd[1]/upd[0]:.4f}; last/first "
      f"{upd[-1]/upd[0]:.4f}")
print(f"last/first factors: pool {pool[-1]:.4f}, mean p "
      f"{haz[-1]/haz[0]:.4f}")
print(f"switched after train {1-remaining:.4f}; left {remaining:.4f}")
print(f"mean one-pulse threshold: start {act_mean*to_threshold:.3f}, "
      f"survivors {act_left*to_threshold:.3f} MV/cm")
print(f"identical grains, same end: p {p_same:.5f}, activation "
      f"{act_same:.3f} MV/cm")
print(f"  first {same_upd[0]:.5f}, last {same_upd[-1]:.5f}, ratio "
      f"{same_upd[-1]/same_upd[0]:.4f}")
print(f"broad law / computed update: n=8 {broad_law(8)/upd[7]:.3f}, "
      f"n=32 {broad_law(32)/upd[31]:.3f}")
print(f"broad-law error at sigma=12: {error:.6f}, leading formula "
      f"{np.pi**2/12/sigma**2:.6f}")
print(f"field restoring first update at pulse 33: {restore:.3f} MV/cm")
print(f"floating-gate swing for full switching {swing*1e3:.1f} mV")
print(f"conductance start {g_start:.2f}, after train {g_end:.2f}, "
      f"full range {g_range:.2f} uS")
print(f"field feedback at full switching {feedback:.4f} MV/cm")
print(f"with feedback: first {fb[0]:.5f}, last {fb[-1]:.5f}, ratio "
      f"{fb[-1]/fb[0]:.4f}, total {fb.sum():.4f}")
print(f"identical grains with feedback: last/first "
      f"{fb_same[-1]/fb_same[0]:.4f}")
print(f"grains per device, first pulse: {grains*upd[0]:.2f} "
      f"+- {noise[0]:.2f} (sampled sd {counts[0].std():.2f})")
print(f"grains per device, last pulse: {grains*upd[-1]:.2f} "
      f"+- {noise[-1]:.2f} (sampled sd {counts[-1].std():.2f})")
print(f"two-event identical grains: updates {two_same[0]:.5f}, "
      f"{two_same[1]:.5f}")
print(f"two-event broad grains: updates {two_broad[0]:.5f}, "
      f"{two_broad[1]:.5f}")
print(f"at {hot:.0f} K, barrier fixed (reference {temperature:.0f} K): "
      f"first {hot_upd[0]:.4f}, last/first {hot_upd[-1]/hot_upd[0]:.4f}")
print(f"assumed logistic factor at lowest overdrive, not a computed read slope: {read_slope:.4f}")
print(f"rough leakage {leak_density:.0e} A/cm2: charge / 2Pr "
      f"{leak_share:.1e}")
print(f"pulse field / rough breakdown field ({breakdown:.0f} MV/cm) "
      f"{field0/breakdown:.2f}")
print(f"heating bound, first pulse {heating:.2f} K "
      f"(rough heat capacity {heat_capacity/1e6:.1f} J/cm3K)")
print(f"largest rest field {rest_field:.4f} MV/cm; back-switching exponent "
      f"{rest_exponent:.0f}")
print("all tests passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 212, in <module>
    assert abs(seen - two_broad[n]) < 5 * np.sqrt(two_broad[n] / wait.size)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was numerical and lay in the program. For the easiest grain classes, about a quarter of the grid but only some 0.02% of the weight, the switching probability rounds to exactly 1, so recovering the expected number of events per pulse from its logarithm gave infinity, and infinity times zero at pulse number zero made the predicted two-event updates undefined (NaN), which fails any comparison. The expected number of events is now computed directly from the switching rate, and a check that the predicted updates are finite is added. The physics, the tested quantities and all tolerances are unchanged.

The change:

```diff
@@ -37,7 +37,12 @@
 
 
+def events_per_pulse(activation, field, barrier_scale=1.0):
+    """Pulse length divided by the mean switching time."""
+    exponent = barrier_scale * (activation / field) ** 2
+    return pulse / tau0 * np.exp(-exponent)
+
+
 def switch_prob(activation, field, barrier_scale=1.0):
-    exponent = barrier_scale * (activation / field) ** 2
-    return -np.expm1(-pulse / tau0 * np.exp(-exponent))
+    return -np.expm1(-events_per_pulse(activation, field, barrier_scale))
 
 
@@ -198,4 +203,5 @@
 # --- Grains that need two successive events, same mean switching time ------
 def two_event_updates(x, weights):
+    """x = pulse length / mean switching time, finite for every class."""
     s = [np.sum(weights * (1 + 2 * x * n) * np.exp(-2 * x * n))
          for n in range(3)]
@@ -203,7 +209,9 @@
 
 
-two_same = two_event_updates(np.array([-np.log1p(-p_same)]), np.array([1.0]))
-two_broad = two_event_updates(-np.log1p(-prob), weight)
-x_sample = pulse / tau0 * np.exp(-(sample / field0) ** 2)
+two_same = two_event_updates(np.array([events_per_pulse(act_same, field0)]),
+                             np.array([1.0]))
+two_broad = two_event_updates(events_per_pulse(act, field0), weight)
+assert np.all(np.isfinite(two_same)) and np.all(np.isfinite(two_broad))
+x_sample = events_per_pulse(sample, field0)
 wait = (rng.exponential(size=sample.shape)
         + rng.exponential(size=sample.shape)) / (2 * x_sample)
```

Output now:

```
tau0 0.1 ns; pulse 100 ns; pulses 32
pulse field 1.60 MV/cm; top voltage 1.553 V
activation field mean 5.00, sd 0.60 MV/cm
film 10 nm, permittivity 30, 2Pr 30 uC/cm2
capacitor side 200 nm, grain side 10 nm, grains 400
area ratio 100; SiO2 1.5 nm, permittivity 3.9
mobility 200 cm2/Vs; transistor threshold -0.30 V
capacitance: film 2.656, oxide 2.302 uF/cm2
median grain: tau 1.742 us, p 0.0558
pulse n: update, pool before, mean p of survivors, conductance step
  n=1: 0.17925, 1.0000, 0.17925, 10.6326 uS
  n=2: 0.08011, 0.8207, 0.09761, 4.7518 uS
  n=4: 0.04075, 0.6867, 0.05935, 2.4174 uS
  n=8: 0.02029, 0.5627, 0.03607, 1.2038 uS
  n=16: 0.00964, 0.4471, 0.02156, 0.5716 uS
  n=32: 0.00433, 0.3425, 0.01263, 0.2567 uS
sampled array updates, n=1 and 32: 0.17871, 0.00441
first pulse: Var(p) 0.06701, depletion term 0.1793, selection term 0.3738
update ratio 2nd/1st 0.4469; last/first 0.0241
last/first factors: pool 0.3425, mean p 0.0705
switched after train 0.6618; left 0.3382
mean one-pulse threshold: start 1.854, survivors 2.072 MV/cm
identical grains, same end: p 0.03331, activation 5.133 MV/cm
  first 0.03331, last 0.01165, ratio 0.3499
broad law / computed update: n=8 1.126, n=32 1.049
broad-law error at sigma=12: 0.005626, leading formula 0.005712
field restoring first update at pulse 33: 2.072 MV/cm
floating-gate swing for full switching 128.8 mV
conductance start 108.47, after train 147.72, full range 59.32 uS
field feedback at full switching 0.1288 MV/cm
with feedback: first 0.16639, last 0.00358, ratio 0.0215, total 0.5566
identical grains with feedback: last/first 0.2331
grains per device, first pulse: 71.70 +- 7.67 (sampled sd 7.91)
grains per device, last pulse: 1.73 +- 1.31 (sampled sd 1.33)
two-event identical grains: updates 0.00219, 0.00620
two-event broad grains: updates 0.13218, 0.07725
at 358 K, barrier fixed (reference 300 K): first 0.3637, last/first 0.0076
assumed logistic factor at lowest overdrive, not a computed read slope: 0.9896
rough leakage 1e-04 A/cm2: charge / 2Pr 1.1e-05
pulse field / rough breakdown field (4 MV/cm) 0.40
heating bound, first pulse 3.19 K (rough heat capacity 2.7 J/cm3K)
largest rest field 0.0644 MV/cm; back-switching exponent 2468
all tests passed
```
